**Auger parameter shifts in a polarizable-shell model**

The program examines the relation Δα' = 2ΔR, where α' = E_K + E_B is the modified Auger parameter and R is the extra-atomic relaxation energy of one core hole. It also examines the Wagner-plot result ΔV = (ΔE_K + 3ΔE_B)/2, where V is the ground-state potential energy of a unit positive charge at the core. The model is an atom surrounded by six neighbours with movable electron shells. Its total energies with zero, one and two holes are taken at the local minimum near the undisplaced shells. Assertions compare V with the slope of the relaxed energy, the quadratic coefficient with the linear-response formula, and a large-shell-charge limit with the point-dipole formula. Further assertions cover the Wagner slopes, the recovered shifts, the cubic scaling of the deviation, the point-charge action of compact orbitals and the effect of unequal core-level shifts. With the atomic constants assumed equal in all hosts, which a real atom does not obey when its valence charge changes, the output gives a slope of −0.97 for a change of atomic charge and −3.16 for a change of response at fixed V. In the latter case Δα' is 1.75 eV and 2ΔR is 1.62 eV; the cubic term accounts for most of the difference.

## Numerical verification

```python
"""Result under test: the shift of the modified Auger parameter,
alpha' = E_K(Auger) + E_B(core), between two hosts of one element is
2*dR, with R the extra-atomic relaxation energy of one core hole; and
dV = (dE_K + 3 dE_B)/2 is the initial-state shift.

Model: atom of charge Z at the origin, six neighbours of charge -Z/6 at
distance d, each with an electron shell of charge -Y on a spring that gives
the polarizability volume a. Shells relax under the full Coulomb law.
q = number of core holes; V = ground-state potential energy of a unit
positive charge at the core. Energies in eV, lengths in angstrom.
Atomic constants, assumed equal in all hosts, are omitted from E_B and E_K.
"""
import numpy as np
from math import factorial, sqrt
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

K = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
SHELL = 8.0        # electrons in each neighbour's movable shell
R_VALENCE = 1.0    # radius of the atom's own valence charge
AXES = np.vstack([np.eye(3), -np.eye(3)])
SAME = np.eye(6)
OTHER = 1.0 - SAME


def pair_terms(first, second):
    """Sums over different neighbours: 1/distance, and vector/distance^3."""
    vec = first[:, None, :] - second[None, :, :]
    dist = np.linalg.norm(vec, axis=2) + SAME
    inverse = np.sum(OTHER / dist)
    vectors = np.sum((OTHER / dist**3)[:, :, None] * vec, axis=1)
    return inverse, vectors


def energy(shells, host, q, Y):
    Z, d, a = host
    cores = d * AXES
    core_charge = Y - Z / 6
    radius = np.linalg.norm(shells, axis=1)
    spring = K * Y**2 / a
    total = 0.5 * spring * np.sum((shells - cores)**2)
    total += K * (Z + q) * np.sum(core_charge / d - Y / radius)
    total += K * 0.5 * Y**2 * pair_terms(shells, shells)[0]
    total -= K * Y * core_charge * pair_terms(shells, cores)[0]
    total += K * 0.5 * core_charge**2 * pair_terms(cores, cores)[0]
    return total + q * K * Z / R_VALENCE


def gradient(flat, host, q, Y):
    Z, d, a = host
    shells = flat.reshape(6, 3)
    cores = d * AXES
    radius = np.linalg.norm(shells, axis=1)[:, None]
    grad = K * Y**2 / a * (shells - cores)
    grad = grad + K * (Z + q) * Y * shells / radius**3
    grad = grad - K * Y**2 * pair_terms(shells, shells)[1]
    grad = grad + K * Y * (Y - Z / 6) * pair_terms(shells, cores)[1]
    return grad.ravel()


def hessian(flat, host, q, Y, step=1e-4):
    columns = []
    for shift in step * np.eye(18):
        up = gradient(flat + shift, host, q, Y)
        down = gradient(flat - shift, host, q, Y)
        columns.append((up - down) / (2 * step))
    matrix = np.array(columns)
    return 0.5 * (matrix + matrix.T)


def relax(host, q, Y=SHELL):
    """Newton search in all 18 shell coordinates for the nearby local minimum."""
    flat = (host[1] * AXES).ravel()
    for _ in range(7):
        flat = flat - np.linalg.solve(hessian(flat, host, q, Y),
                                      gradient(flat, host, q, Y))
    assert np.max(np.abs(gradient(flat, host, q, Y))) < 1e-5
    shells = flat.reshape(6, 3)
    return energy(shells, host, q, Y), shells


def core_potential(host, Y=SHELL):
    """Electrostatic potential energy of a unit charge, ground state."""
    Z, d, a = host
    shells = relax(host, 0.0, Y)[1]
    radius = np.linalg.norm(shells, axis=1)
    return K * Z / R_VALENCE + K * np.sum((Y - Z / 6) / d - Y / radius)


def observe(host):
    e0, e1, e2 = [relax(host, q)[0] for q in (0.0, 1.0, 2.0)]
    V = core_potential(host)
    return {"EB": e1 - e0, "EK": e1 - e2, "V": V, "R": V - (e1 - e0),
            "alpha": 2 * e1 - e2 - e0}


# Hosts: (Z, d, a); the charge of C keeps the potential V equal to that of A.
host_a = (1.2, 2.2, 1.0)
host_b = (1.5, 2.2, 1.0)
host_d = (1.5, 2.3, 2.0)
V_a = core_potential(host_a)
Z_c = brentq(lambda Z: core_potential((Z, 2.2, 1.6)) - V_a, 0.5, 3.0,
             xtol=1e-10)
host_c = (Z_c, 2.2, 1.6)
hosts = {"A": host_a, "B": host_b, "C": host_c, "D": host_d}
data = {name: observe(host) for name, host in hosts.items()}

print(f"Coulomb constant K = {K:.4f} eV angstrom")
print(f"shell charge = {SHELL:.0f} e, valence radius = {R_VALENCE:.1f} angstrom")
for name, (Z, d, a) in hosts.items():
    print(f"host {name}: Z = {Z:.4f} e, d = {d:.1f} angstrom, "
          f"a = {a:.1f} angstrom^3")
for name, x in data.items():
    print(f"host {name} (eV): V = {x['V']:.3f}, R = {x['R']:.3f}, "
          f"E_B = {x['EB']:.3f}, E_K = {x['EK']:.3f}, "
          f"alpha' = {x['alpha']:.3f}")

# The initial-state term is the slope of the relaxed energy at zero holes.
h = 1e-3
slope_V = (relax(host_a, h)[0] - relax(host_a, -h)[0]) / (2 * h)
assert abs(slope_V - V_a) < 1e-5
print(f"A: slope of relaxed energy at q=0 = {slope_V:.5f} eV, "
      f"potential V = {V_a:.5f} eV")

# Quadratic coefficient: small-hole energies against the response formula.
ground_energy, ground_shells = relax(host_a, 0.0)
radius = np.linalg.norm(ground_shells, axis=1)[:, None]
g = (K * SHELL * ground_shells / radius**3).ravel()
H = hessian(ground_shells.ravel(), host_a, 0.0, SHELL)
assert np.min(np.linalg.eigvalsh(H)) > 0
R_response = 0.5 * g @ np.linalg.solve(H, g)
small = 0.01
R_small = -(relax(host_a, small)[0] + relax(host_a, -small)[0]
            - 2 * ground_energy) / (2 * small**2)
assert abs(R_small / R_response - 1) < 1e-3
print(f"A: R from response formula = {R_response:.4f} eV, "
      f"from small-hole energies = {R_small:.4f} eV")

# A very large shell charge makes displacements small: point dipoles.
Z, d, a = host_a
c = 3 / sqrt(2) + 0.25
R_dipole = 3 * K / (d**4 * (1 / a + c / d**3))
big = 600.0
R_big = (core_potential(host_a, big)
         - relax(host_a, 1.0, big)[0] + relax(host_a, 0.0, big)[0])
assert abs(R_big / R_dipole - 1) < 0.01
print(f"A: point-dipole formula R = {R_dipole:.4f} eV, "
      f"numerical limit = {R_big:.4f} eV")

# Shifts from A. The 20 percent tolerance allows for nonlinear screening.
shift = {}
for name in "BCD":
    s = {key: data[name][key] - data["A"][key] for key in data["A"]}
    shift[name] = s
    R_plot = (s["EK"] + s["EB"]) / 2
    V_plot = (s["EK"] + 3 * s["EB"]) / 2
    print(f"{name}-A (eV): dE_B = {s['EB']:.3f}, dE_K = {s['EK']:.3f}, "
          f"dalpha' = {s['alpha']:.3f}, 2dR = {2*s['R']:.3f}")
    print(f"{name}-A (eV): dR true {s['R']:.3f}, plot {R_plot:.3f}; "
          f"dV true {s['V']:.3f}, plot {V_plot:.3f}; "
          f"slope {s['EK']/s['EB']:.3f} (no unit)")
    assert abs(V_plot - s["V"]) < 0.2
for name in "CD":
    s = shift[name]
    assert abs(s["alpha"] - 2 * s["R"]) < 0.2 * abs(s["alpha"])
assert abs(shift["B"]["EK"] / shift["B"]["EB"] + 1) < 0.1
assert abs(shift["C"]["EK"] / shift["C"]["EB"] + 3) < 0.4


# The deviation from the factor two must be cubic in the hole charge.
def remainder(host, size):
    e0, e1, e2 = [relax(host, m * size)[0] for m in (0, 1, 2)]
    one_hole_relaxation = size * core_potential(host) - (e1 - e0)
    return 2 * e1 - e2 - e0 - 2 * one_hole_relaxation


ratio = remainder(host_a, 0.1) / remainder(host_a, 0.05)
assert abs(ratio - 8) < 0.8
cubic = {n: -remainder(hosts[n], 0.05) / (4 * 0.05**3) for n in "AC"}
print(f"A: remainder ratio on doubling the hole charge = {ratio:.3f} (no unit)")
print(f"cubic coefficient C: host A {cubic['A']:.4f} eV, "
      f"host C {cubic['C']:.4f} eV")
print(f"C-A: -4dC = {-4*(cubic['C']-cubic['A']):.3f} eV, "
      f"dalpha'-2dR = {shift['C']['alpha']-2*shift['C']['R']:.3f} eV")


# Does a spherical orbital act on a charge at distance d as a point charge?
def penetration(n, exponent, distance):
    x = distance / BOHR
    norm = (2 * exponent)**(2 * n + 1) / factorial(2 * n)
    density = lambda r: norm * r**(2 * n) * np.exp(-2 * exponent * r)
    inside = quad(density, 0, x, epsabs=1e-12, limit=200)[0] / x
    outside = quad(lambda r: density(r) / r, x, np.inf)[0]
    return (1 / x - inside - outside) * K / BOHR


loss = [penetration(n, z, 2.2) for n, z in ((1, 12.0), (2, 4.0), (3, 1.0))]
assert max(abs(loss[0]), abs(loss[1])) < 1e-5 and loss[2] > 0.1
print("Slater orbital exponents 12, 4, 1 per bohr for n = 1, 2, 3")
print(f"departure from point charge at 2.2 angstrom: n=1 {abs(loss[0]):.1e}, "
      f"n=2 {abs(loss[1]):.1e}, n=3 {loss[2]:.3f} eV")

# Unequal levels: level i feels the atom's valence charge 2 percent more.
extra = 0.02 * K / R_VALENCE
alpha_unequal, xi = {}, {}
for name in "AB":
    e0, e1, e2 = [relax(hosts[name], q)[0] for q in (0.0, 1.0, 2.0)]
    hole_i = e1 + extra * hosts[name][0]
    auger = hole_i - e2
    alpha_unequal[name] = auger + (hole_i - e0)
    xi[name] = auger + 2 * (e1 - e0) - (hole_i - e0)
d_unequal = alpha_unequal["B"] - alpha_unequal["A"]
d_xi = xi["B"] - xi["A"]
level_difference = extra * (host_b[0] - host_a[0])
assert abs(d_unequal - d_xi - 2 * level_difference) < 1e-8
assert abs(d_xi - 2 * shift["B"]["R"]) < abs(d_unequal - 2 * shift["B"]["R"])
print(f"B-A, unequal levels: d(E_Bi-E_Bj) = {level_difference:.3f} eV, "
      f"dalpha' = {d_unequal:.3f} eV, dxi = {d_xi:.3f} eV")

print("all good")
```

Running it gives:

```
Coulomb constant K = 14.3996 eV angstrom
shell charge = 8 e, valence radius = 1.0 angstrom
host A: Z = 1.2000 e, d = 2.2 angstrom, a = 1.0 angstrom^3
host B: Z = 1.5000 e, d = 2.2 angstrom, a = 1.0 angstrom^3
host C: Z = 1.4762 e, d = 2.2 angstrom, a = 1.6 angstrom^3
host D: Z = 1.5000 e, d = 2.3 angstrom, a = 2.0 angstrom^3
host A (eV): V = 6.739, R = 1.612, E_B = 5.127, E_K = -1.784, alpha' = 3.343
host B (eV): V = 8.400, R = 1.633, E_B = 6.768, E_K = -3.380, alpha' = 3.388
host C (eV): V = 6.739, R = 2.421, E_B = 4.317, E_K = 0.777, alpha' = 5.095
host D (eV): V = 7.153, R = 2.491, E_B = 4.663, E_K = 0.593, alpha' = 5.256
A: slope of relaxed energy at q=0 = 6.73882 eV, potential V = 6.73882 eV
A: R from response formula = 1.5838 eV, from small-hole energies = 1.5838 eV
A: point-dipole formula R = 1.5082 eV, numerical limit = 1.5095 eV
B-A (eV): dE_B = 1.641, dE_K = -1.596, dalpha' = 0.045, 2dR = 0.042
B-A (eV): dR true 0.021, plot 0.022; dV true 1.662, plot 1.663; slope -0.973 (no unit)
C-A (eV): dE_B = -0.809, dE_K = 2.561, dalpha' = 1.751, 2dR = 1.619
C-A (eV): dR true 0.809, plot 0.876; dV true 0.000, plot 0.066; slope -3.164 (no unit)
D-A (eV): dE_B = -0.464, dE_K = 2.376, dalpha' = 1.913, 2dR = 1.757
D-A (eV): dR true 0.879, plot 0.956; dV true 0.415, plot 0.492; slope -5.122 (no unit)
A: remainder ratio on doubling the hole charge = 8.030 (no unit)
cubic coefficient C: host A -0.0276 eV, host C -0.0570 eV
C-A: -4dC = 0.118 eV, dalpha'-2dR = 0.133 eV
Slater orbital exponents 12, 4, 1 per bohr for n = 1, 2, 3
departure from point charge at 2.2 angstrom: n=1 1.5e-15, n=2 4.3e-11, n=3 0.321 eV
B-A, unequal levels: d(E_Bi-E_Bj) = 0.086 eV, dalpha' = 0.218 eV, dxi = 0.045 eV
all good
```
